Appendix. Saturation crack spacing of a SiO₂ film on a stretched copper sheet

Problem

A SiO₂ film of thickness h = 100 nm and length L₀ = 1 mm covers a copper sheet. The sheet is stretched along x to a uniform, increasing strain ε, with zero strain along y. The film is linearly elastic and initially stress-free, and its stress σ(x), positive in tension, is taken as uniform through the thickness. Cracks cut the film along y and form one at a time, at any point where σ reaches the uniform strength σ_c. The interface sticks until the magnitude of its shear stress reaches τ, then slips at that constant stress without detaching.

The assumed model parameters are σ_c = 600 MPa, τ = 50 MPa and a plane-strain film modulus E′ = 75 GPa; all results belong to this model.

(a) Find the strain at which cracking begins.
(b) Bound the fragment widths when cracking has stopped.
(c) Find the peak stress in a fragment of width 1.8 μm on further stretching.
(d) Suppose a second specimen, with the same h and σ_c, has saturated widths from 1.5 to 2.6 μm. Bound its τ.

Solution

Consider a fragment 0 ≤ x ≤ L with free edges, σ(0) = σ(L) = 0. Let q(x) be the shear traction of the sheet on the film, positive along −x. Force balance on a slice dx, per unit length along y, gives

h dσ/dx = q.

Near each edge the sheet slips outward relative to the film, so q = τ at the left edge and q = −τ at the right. Where the interface sticks, the film shares the strain of the sheet and σ = E′ε. Integrating from the edges and keeping σ continuous gives

σ(x) = min[τx/h, τ(L − x)/h, E′ε].  (1)

(a) By (1), the stress can reach σ_c at a point when E′ε reaches σ_c and the point lies at least a distance

ℓ = hσ_c/τ = (100 nm)(600 MPa)/(50 MPa) = 1.20 μm

from both edges. Since L₀ > 2ℓ, such points exist, and cracking begins at

ε_c = σ_c/E′ = (600 MPa)/(75 GPa) = 0.80 %.

(b) At ε_c, a fragment with L ≥ 2ℓ carries σ_c throughout ℓ ≤ x ≤ L − ℓ and cracks somewhere in that interval. Both pieces are therefore at least ℓ wide, and the division ends after finitely many cracks.

A fragment with L < 2ℓ has a triangular stress profile with the central peak

σ_max = τL/(2h) < σ_c.  (2)

Further stretching slides the sheet outward on both sides of the centre, leaving q and hence (2) unchanged, so this fragment survives. Cracking thus saturates at ε_c, with every width in the range

hσ_c/τ ≤ L < 2hσ_c/τ,  (3)

that is, 1.20 μm ≤ L < 2.40 μm. The number of fragments exceeds L₀/(2ℓ) and is at most L₀/ℓ, so it lies between 417 and 833.

(c) This fragment is narrower than 2ℓ. For any ε ≥ ε_c, equation (2) gives

σ_max = (50 MPa)(1.8 μm)/(2 × 100 nm) = 450 MPa,

which is below σ_c.

(d) Here hσ_c = 60 N/m. The lower bound in (3), applied to the narrowest fragment, requires

τ ≥ (60 N/m)/(1.5 μm) = 40 MPa.

The upper bound, applied to the widest fragment, requires

τ < 2(60 N/m)/(2.6 μm) = 46.2 MPa.

The two conditions are compatible because the widest fragment is less than twice as wide as the narrowest.